# IMPLY and MAGIC NOR windows in MgO tunnel junctions

A stateful logic gate works if the junctions that must flip do so during a pulse and the others keep their state. This page derives the voltage and resistance windows for two such gates, starting with an attempt that gets them wrong.

## Circuit and conventions

**States.** The low resistance $R_\mathrm{on}$ (parallel magnetisations) is logic 1, and the high resistance $R_\mathrm{off}$ (antiparallel) is logic 0. The magnetoresistance is $\mathrm{TMR}=(R_\mathrm{off}-R_\mathrm{on})/R_\mathrm{on}$ = 150 percent, so

$$\rho=\frac{R_\mathrm{off}}{R_\mathrm{on}}=1+\mathrm{TMR},$$

which is 2.5. Resistances are taken as independent of voltage, with an assumed $R_\mathrm{on}$ of 5000 Ω.

**Thresholds.** Set means 0 → 1 and has threshold $V_t$. Reset means 1 → 0, has threshold $V_\mathrm{reset}$ and needs the opposite polarity. Assumed values are $V_t$ = 0.8 V and $V_\mathrm{reset}$ = 0.3 V. Voltages are quoted as magnitudes in the polarity that drives the transition. In the model, each polarity drives one transition and the reverse one is left out.

**Flips below threshold.** At a voltage $V=v\,V_\mathrm{th}$ with $v\le1$, where $V_\mathrm{th}$ is the threshold concerned, a junction flips at the rate

$$k(v)=\frac{1}{\tau_0}\,e^{-\Delta(1-v)} .$$

Above threshold the rate is at least $1/\tau_0$. The assumed parameters are $\tau_0$ = 1 ns and $\Delta$ = 60, for both transitions. Pulses last $t_p$ = 10 ns.

**Line.** Gates sit along a shared line. Its series resistance $R_\ell$ runs from 0 at the near end to an assumed $R_L$ of 200 Ω at the far end. One setting has to serve every position.

**IMPLY.** Junctions P and Q join at a node that goes to ground through $R_G$ and the line. The drive is $V_c$ on P and $V_s$ on Q, both in the set polarity, with $V_c<V_t<V_s$. Q must flip for $(p,q)=(0,0)$ and hold for $(1,0)$. The drives used here are $V_s$ = 1.0 V and $V_c$ = 0.6 V.

**MAGIC NOR.** The $n$ inputs are in parallel, and the group is in series with the line and an output junction initialised to 1. The supply is $V_0$. Its current has the reset polarity at the output and the set polarity at the inputs. The output must flip if at least one input is 1 and hold if all are 0.

## Wrong attempt: do not use

> **This attempt is wrong and so is its answer.**
>
> **Step 1.** A junction flips if its voltage exceeds the threshold and otherwise keeps its state. The wires drop no voltage.
>
> **Step 2, IMPLY.** Current balance at the node gives
>
> $$V=\frac{V_c/R_p+V_s/R_q}{1/R_p+1/R_q+1/R_G}.$$
>
> Requiring $V_s-V>V_t$ for $(0,0)$ and $V_s-V<V_t$ for $(1,0)$ gives
>
> $$\frac{R_\mathrm{on}(V_s-V_t)}{V_t-V_s+V_c+V_t/\rho}<R_G<\frac{R_\mathrm{off}(V_s-V_t)}{2V_t-V_s+V_c}.$$
>
> In numbers, $R_G$ lies between 1390 Ω and 2080 Ω. Take the midpoint, 1740 Ω.
>
> **Step 3, NOR.** With one input at 1, the input group has resistance $R_\mathrm{on}\,\rho/(\rho+n-1)$. With none at 1 it has $R_\mathrm{on}\,\rho/n$. The voltage divider then gives
>
> $$V_\mathrm{reset}\left(1+\frac{\rho}{\rho+n-1}\right)<V_0<V_\mathrm{reset}\left(1+\frac{\rho}{n}\right).$$
>
> The inputs must not set, which adds $V_0<V_t(1+n/\rho)$. Here $V_t>\rho V_\mathrm{reset}$, so this extra limit lies above the other one for every $n$.
>
> **Step 4.** The width of the NOR window is
>
> $$V_\mathrm{reset}\,\frac{\rho(\rho-1)}{n(\rho+n-1)},$$
>
> which is positive whenever $\rho>1$.
>
> **Wrong answer.** The NOR gate works with any number of inputs. For three inputs, set $V_0$ to 508 mV. The IMPLY gate works at the midpoint $R_G$.

## The symptom

Put the attempt's own settings into the rate law. At constant voltage, the probability of a flip during the pulse is

$$P(v)=\int_0^{t_p}k\,e^{-kt}\,dt=1-\exp\!\left[-\frac{t_p}{\tau_0}e^{-\Delta(1-v)}\right],$$

computed while the other junctions keep their states.

- **Three-input NOR, all inputs 0, near end.** The output sits at $v$ = 0.924, below threshold, and should hold. It flips with a probability of 10 percent per pulse.
- **IMPLY, $(p,q)=(1,0)$, near end.** Q sits at $v$ = 0.958 and should hold. It flips with a probability of 55 percent per pulse.

Both voltages satisfy the attempt's hold conditions, yet the stored bits can be lost.

## The faulty line

The fault is **Step 1**. It makes two claims that contradict the premises:

1. "Otherwise keeps its state" replaces $k(v)$ by zero below threshold. One threshold then serves both for flipping and for holding.
2. "The wires drop no voltage" removes $R_\ell$ from the divider.

The circuit algebra in Steps 2 to 4 follows correctly from Step 1.

## Mended derivation

### Separate levels for flipping and holding

A junction that must flip gets $v\ge1$. Its probability of failing to flip is then at most

$$\varepsilon=e^{-t_p/\tau_0},$$

which is 4.54 × 10⁻⁵. Demand the same of a junction that must hold: $P(v)\le\varepsilon$. Solving for $v$ gives $v\le\eta$ with

$$\eta=1+\frac{1}{\Delta}\ln\!\left[-\frac{\tau_0}{t_p}\ln(1-\varepsilon)\right].$$

Here $\eta$ = 0.795. Flip conditions keep the full threshold, and hold conditions use $\eta$ times the threshold.

### IMPLY

The line adds to $R_G$, so the node sees $R=R_G+R_\ell$ to ground. Raising $R$ raises the node voltage and lowers the voltage across Q.

*Hold, $(1,0)$.* The condition $V_s-V\le\eta V_t$ is hardest to meet at $R_\ell=0$. Inserting $V$ with $R_p=R_\mathrm{on}$ and $R_q=R_\mathrm{off}$ gives

$$\frac{V_s-\eta V_t}{R_G}\le\frac{\eta V_t-V_s+V_c}{R_\mathrm{on}}+\frac{\eta V_t}{R_\mathrm{off}} .$$

*Flip, $(0,0)$.* The condition $V_s-V\ge V_t$ is hardest to meet at $R_\ell=R_L$. With both junctions at $R_\mathrm{off}$,

$$\frac{V_s+V_c}{2+R_\mathrm{off}/(R_G+R_L)}\le V_s-V_t .$$

Together, for positive denominators,

$$\boxed{\frac{R_\mathrm{on}(V_s-\eta V_t)}{\eta V_t-V_s+V_c+\eta V_t/\rho}\le R_G\le\frac{R_\mathrm{off}(V_s-V_t)}{2V_t-V_s+V_c}-R_L}$$

P must hold too. If P is 0, its set voltage is at most $V_c$, so $V_c\le\eta V_t$ suffices. If P is 1, the node lies below $(V_s+V_c)/2$, so $(V_s-V_c)/2\le\eta V_\mathrm{reset}$ suffices. The chosen drives meet both conditions.

### MAGIC NOR

With $m$ inputs at 1, the input group has resistance $a_mR_\mathrm{on}$, where

$$a_m=\frac{\rho}{n+m(\rho-1)},\qquad V_\mathrm{out}=\frac{V_0}{1+R_\ell/R_\mathrm{on}+a_m}.$$

Since $a_m$ falls with $m$, the hardest flip is $m=1$ at the far end. The hardest hold is $m=0$ at the near end. There the inputs carry $(\rho/n)V_\mathrm{out}$, their largest voltage, and must stay at or below $\eta V_t$. Hence

$$\boxed{V_\mathrm{reset}\left(1+\frac{R_L}{R_\mathrm{on}}+\frac{\rho}{\rho+n-1}\right)\le V_0\le\eta\left(1+\frac{\rho}{n}\right)\min\!\left(V_\mathrm{reset},\frac{n}{\rho}V_t\right)}$$

### The ideal, high-ratio limit

Set $\eta=1$ and $R_L=0$ and let $\rho\gg n$. If $V_t-V_s+V_c>0$, the lower IMPLY limit tends to $R_\mathrm{on}(V_s-V_t)/(V_t-V_s+V_c)$. The NOR window tends to

$$2V_\mathrm{reset}<V_0<\min\!\left[V_t,\;V_\mathrm{reset}\left(1+\frac{R_\mathrm{off}}{nR_\mathrm{on}}\right)\right],$$

which requires $V_t>2V_\mathrm{reset}$. At finite $\rho$, use the boxed forms.

## Size of the error

The table compares the two NOR windows. All results are those of the model with the assumed parameters.

| Inputs $n$ | Wrong window (mV) | Mended lower limit (mV) | Mended upper limit (mV) | Mended verdict |
|---|---|---|---|---|
| 1 | 600 to 1050 | 612 | 835 | open |
| 2 | 514 to 675 | 526 | 537 | open |
| 3 | 467 to 550 | 479 | 437 | closed |

For two inputs the width shrinks from 161 mV to 10.3 mV. Subthreshold flips alone would leave 22.3 mV, and the line takes the rest. The midpoint of the mended window is $V_0$ = 531 mV.

**More than three inputs fail as well.** Where the reset limit decides, as it does here, the mended width divided by $V_\mathrm{reset}$ is

$$\frac{\rho\,[\eta(\rho-1)-(1-\eta)n]}{n(\rho+n-1)}-(1-\eta)-\frac{R_L}{R_\mathrm{on}} .$$

While its first term is positive, that term falls as $n$ grows. Once it is zero or negative, the whole expression is negative. The width is negative at $n=3$, so it is negative for every larger $n$. The attempt promised unlimited fan-in, whereas the mended limit is two inputs.

**Error rates.** At the attempt's three-input setting, the hold error is 2200 times the allowed $\varepsilon$. Lowering $V_0$ to the bottom of the wrong window does not rescue the gate: at the far end, with one input at 1, the output then fails to flip with a probability of 11 percent.

**IMPLY.** The mended conditions ask for $R_G$ of at least 3710 Ω and at most 1880 Ω, which no resistor satisfies. At these drives the window is closed. Subthreshold flips alone already close it, because the required minimum exceeds even the upper limit without a line.

With the drives, thresholds, $R_\mathrm{on}$ and line held fixed, the IMPLY window opens at a magnetoresistance of 590 percent. The upper limit is linear in $\rho$ and the lower one is concave, so their difference is convex. Being negative at the present $\rho$, it crosses zero once on the way up.

## Checklist for a new gate

1. List the junctions that must flip and those that must hold, for every input pattern.
2. Compute $\eta$ from the pulse length and the allowed error.
3. Use the full threshold for flips and $\eta$ times the threshold for holds.
4. Evaluate each condition at the end of the line where it is hardest to meet.
5. Call the gate workable in this model if the lower limit lies below the upper one and all other hold conditions are met.